Coulomb-Feynman gauge difference in one-photon exchange with Dirac-Fock orbitals

A change of gauge adds to the photon propagator only terms that carry a factor of the photon four-momentum. Contracted with a transition current, such a factor produces the four-divergence of that current, so the difference between two gauges for one exchanged photon must be built from the amount by which the currents fail to be conserved. Call that failure s, a density with the dimension of energy per volume. In atomic units (ħ = m = e = 1, c = 1/α) each divergence enters divided by c. Between two covariant gauges the added term carries the four-momentum twice and the difference is quadratic in s; between the Feynman and Coulomb gauges, the pair studied here, there is also a term linear in s, which multiplies the transition energy ω times the transition density ρ. An energy then needs one more length, so the difference has the form (1/c²) × length × ω × ∫|s|. In an ion of nuclear charge Z, lengths scale as 1/Z, ω between shells of different principal quantum number as Z², and a source produced by the electron-electron interaction as Z. The Coulomb-Feynman difference is therefore of order (αZ)² hartree, or α²(αZ)²mc². The Breit interaction is of order α²Z³ hartree, larger by a factor Z. Second-order exchange of one Coulomb and one Breit photon is of order Z × α²Z³/Z² = (αZ)² hartree, the same order as the gauge difference.

The belief to be examined is this: one-photon exchange is gauge independent whenever the photon carries the difference of the orbital energies, so Dirac-Fock (DF) orbitals and energies may be inserted into the Feynman-gauge or the Coulomb-gauge operator with the same result. It tempts for good reasons. DF orbitals of a closed core are orthogonal eigenfunctions of one Hermitian operator, total charge is conserved, and the proof for a local potential seems to use only the eigenvalue equation. It is even true for direct terms and for 1s². It fails for the exchange term between a valence orbital and the 1s² core, where the two orbitals have different radial functions.

**The operators**

For photon energy ω set k = |ω|/c, and keep the real (principal-value) part of the propagator; the imaginary part, which concerns decay widths, is not treated. With α₁, α₂ the Dirac matrices of the two electrons and q the momentum transfer, the two propagators give

I_F(q) = 4π(1 − α₁·α₂)/(q² − k²)

I_C(q) = 4π/q² − 4π[α₁·α₂ − (α₁·q)(α₂·q)/q²]/(q² − k²)

The transform of 4π/(q² − k²) is cos(kr)/r, with r = |r₁ − r₂|. Partial fractions give 4π/[q²(q² − k²)] = (1/k²)[4π/(q² − k²) − 4π/q²], whose transform is

g(r) = (cos kr − 1)/(k²r)

Acting on exp[iq·(r₁ − r₂)], ∇₁ gives iq and ∇₂ gives −iq, so (α₁·q)(α₂·q) becomes +(α₁·∇₁)(α₂·∇₂), the gradients acting on g only:

I_F = (1 − α₁·α₂) cos(kr)/r

I_C = 1/r − α₁·α₂ cos(kr)/r + (α₁·∇₁)(α₂·∇₂) g

The magnetic terms are identical, and (1 − cos kr)/r = −k²g, so

I_C − I_F = −k²g + (α₁·∇₁)(α₂·∇₂) g

As k → 0, g → −r/2. With x = r₁ − r₂, ∇₂ = −∇₁ and ∂ᵢ∂ⱼr = δᵢⱼ/r − xᵢxⱼ/r³, the last term becomes α₁·α₂/(2r) − (α₁·x)(α₂·x)/(2r³), and I_C reduces to the Coulomb plus Breit operator, which fixes the sign.

Take a valence orbital ψ_v outside a closed 1s² core with orbitals ψ_c. The exchange part of their one-photon interaction is E = −Σ ⟨cv|I|vc⟩, summed over the two core projections m_c, with ω = ε_v − ε_c. Electron 1 goes from v to c, with ρ = ψ_c†ψ_v and j = ψ_c†αψ_v. Electron 2 goes from c to v, with ρ* and j* because α is Hermitian. Integrating by parts once in each coordinate moves the gradients onto the currents with two minus signs, and the surface terms vanish for bound states:

⟨cv|I_C − I_F|vc⟩ = ∬ g [(∇·j)(1) (∇·j)*(2) − k² ρ(1) ρ*(2)]

**The continuity equation**

Let both orbitals obey (−icα·∇ + βc² + V + K)ψ = εψ, with V local and K the remainder. Form ψ_c†(Hψ_v) − (Hψ_c)†ψ_v, which equals ωρ. The βc² and V terms cancel point by point, since they multiply by a Hermitian matrix at the same point. The kinetic terms give −ic[ψ_c†α·∇ψ_v + (∇ψ_c†)·αψ_v] = −ic∇·j, because the adjoint of −ic is +ic and it is subtracted. The K terms remain:

c∇·j = i(ωρ − s),  s = ψ_c†(Kψ_v) − (Kψ_c)†ψ_v

For Hermitian K and any function φ(r), ∫φs = ⟨c|φK − Kφ|v⟩. Setting φ = 1 gives ∫s = 0, so Hermiticity conserves the total charge. Vanishing of s at every point, for every pair of orbitals, requires K to commute with every function of position, which is locality. Here the belief goes wrong: it takes global conservation for local conservation.

Insert the result. The product of divergences is (ωρ − s)(1)(ωρ − s)*(2)/c², since i × (−i) = 1. Its ω²ρρ*/c² part cancels −k²ρρ* because k² = ω²/c². The cross terms −ω[ρ(1)s*(2) + s(1)ρ*(2)] are complex conjugates after relabelling 1 and 2, since g is real and symmetric. With the minus sign of exchange,

ΔE = E_C − E_F = (1/c²) Σ ∬ g [2ω Re ρ(1)s*(2) − s(1)s*(2)]

Three limits follow. For one common local potential, s = 0 and ΔE = 0; this includes local (Slater or LDA) exchange, so exchange as such is not the cause. If each orbital has its own local potential, the same subtraction gives s = (V_v − V_c)ρ, so locality alone is not enough: the condition that guarantees s = 0 for every pair of orbitals is a common local Hamiltonian. If k is set to zero while ω ≠ 0, the ω²ρρ* term survives even with s = 0, at order α²Z³: that is the difference between the Breit and Gaunt operators, a separate matter.

**The Fock source**

Write ψ = (PΩ, iQΩ′)/r, with Ω the spherical spinor of orbital momentum l, Ω′ = −σ_rΩ and σ_r = σ·r̂. Since σ_r is Hermitian with σ_r² = 1, Ω_c′†Ω_v′ = Ω_c†Ω_v and r²ρ = (P_cP_v + Q_cQ_v)Ω_c†Ω_v. The core exchange operator is

(Kψ)(1) = −Σ ψ_c(1) ∫ ψ_c†(2)ψ(2)/r₁₂

Expand 1/r₁₂ = Σ [4π/(2L+1)] (r_<^L/r_>^(L+1)) Y_LM(1)Y*_LM(2). For the 1s shell Σ Ω_cΩ_c† = 1/(4π) times the unit matrix, and Σ_M Y_LM(1)Y*_LM(2) projects Ω on orbital momentum L. The upper component thus returns Ω with L = l and weight 1/(2l+1), and the lower returns −σ_r times it. Hence Kψ = (XΩ, iYΩ′)/r with

(X, Y) = −[1/(2l+1)] y^l(r) (P_c, Q_c),  y^l(r) = ∫ (r_<^l/r_>^(l+1)) (P_cP + Q_cQ) dr′

r²s = (P_cX_v + Q_cY_v − X_cP_v − Y_cQ_v) Ω_c†Ω_v

All radial functions are real. If both orbitals of a current share one radial function, whatever m and m′, the bracket vanishes identically and ω = 0, so ∇·j = 0. Direct terms contain only such currents, and so do both terms of 1s²; they are gauge independent with DF orbitals. On 1s itself K acts as the local potential −y⁰[cc], so the DF 1s orbital solves a local equation with V_nuc + y⁰[cc]. The valence orbital does not solve that equation, and for v ≠ c the bracket survives.

**Leading coefficient for 2s**

At leading order in αZ and 1/Z, kr ~ αZ is small so g → −r₁₂/2, the ss* term is smaller by 1/Z, the orbitals are nonrelativistic hydrogenic functions, and only the core electron of the same spin contributes:

ΔE ≈ −(ω/c²) ∬ r₁₂ ρ(1) s(2)

The integral is independent of Z (r₁₂ ∝ 1/Z, s ∝ Z) and ω = Z²(1/2 − 1/8) = 3Z²/8, so ΔE = C(αZ)² with C = −(3/8)J and J the integral at Z = 1. Take P₁ = 2r e^(−r) and p₂ = r(1 − r/2)e^(−r/2), where the normalized 2s function is p₂/√2; ρ and s are each linear in it, which gives J a factor 1/2. Both densities are spherical, so J = ½∫W σ dr, where σ = P₁(p₂y₁₁ − P₁y₁₂) follows from X₂ = −y₁₂P₁ and X₁ = −y₁₁P₁, and W is the convolution of r₁₂ with the radial charge f = P₁p₂ = (2r² − r³)e^(−3r/2).

The potentials obey the radial Poisson equation (ry)″ = −f/r for radial charge f. For P₁² it gives y₁₁ = 1/r − e^(−2r)(1 + 1/r). For f, with ∫f = 0, substituting ry = (ar² + br)e^(−3r/2) and matching the r² and r⁰ terms gives 9a/4 = 1 and 2a = 3b, and the r¹ term 9b/4 − 6a = −2 then holds, so y₁₂ = (4r/9 + 8/27)e^(−3r/2). Collecting terms,

σ/r = (2 − r)e^(−3r/2) − (2 + 59r/27 + 7r²/9)e^(−7r/2)

Because ∇²r₁₂ = 2/r₁₂, (rW)″ = 2r y₁₂. Substituting (Ar² + Br + D)e^(−3r/2) gives 9A/4 = 8/9, 9B/4 − 6A = 16/27 and 9D/4 − 3B + 2A = 0. W is finite at the origin and falls as 1/r at large r because ∫f = 0, which fixes the homogeneous part as −D:

rW = (32r²/81 + 320r/243 + 1024/729)e^(−3r/2) − 1024/729

Multiplying out (rW)(σ/r) and using ∫rⁿe^(−ar)dr = n!/a^(n+1) gives

J = −13214848/1004653125 = −0.0131536,  C = −(3/8)J = 0.0049326 hartree

C is not zero, which refutes the belief analytically. An independent check uses the full relativistic calculation described next, with c raised to 40/α to suppress relativity. It gives ΔE c²/Z² = 0.0046444 at Z = 50 and 0.0047893 at Z = 100. Removing the 1/Z term, 2 × 0.0047893 − 0.0046444 = 0.0049342 hartree, which exceeds C by 0.03 % of C.

**The number: lithium-like ytterbium**

The model is Yb⁶⁷⁺ (Z = 70, αZ = 0.51081) in frozen-core DF with the Coulomb field of 1s², a Gaussian nucleus of rms radius 5.3 fm (a rough size) and a B-spline basis with dual kinetic balance. E_F and E_C are evaluated from the operators in partial waves, with the gradients acting on the kernel and no use of continuity; ΔE is also evaluated from s. Energies exclude the rest mass. The digits quoted are those of this model, kept so that the subtractions can be followed; they are not the accuracy with which it describes the real ion.

For 2s, ω = −639.23982 − (−2585.55145) = 1946.31163 hartree and k = 1946.31163 × 0.007297353 = 14.2029 bohr⁻¹. The static Coulomb exchange, already contained in the DF energy, is −53.35157 eV. The remainder is 13.41860 eV in Feynman gauge and 13.46464 eV in Coulomb gauge, so ΔE = 13.46464 − 13.41860 = 0.04604 eV, or 0.34 % of the Coulomb-gauge remainder. For the other states:

2p₁/₂: 27.21017 − 27.11340 = 0.09677 eV, 0.36 % of 27.21017 eV

2p₃/₂: 9.36180 − 9.27009 = 0.09171 eV, 0.98 % of 9.36180 eV

The source formula gives 0.046041, 0.096770 and 0.091707 eV, equal to the operator values in every printed digit; the program asserts agreement to 10⁻⁴ relative. The source itself is small: in the radial L² norm of the r²-weighted multipole components, ‖s‖/‖ωρ‖ is 0.0131, 0.0148 and 0.0141, of order 1/Z. The equation c∇·j = i(ωρ − s) holds to about 10⁻⁷ of ‖ωρ‖ in the same norm, so the source is not a basis artefact. The ambiguity does not cancel in transitions: it is 0.09677 − 0.04604 = 0.0507 eV for 2p₁/₂–2s and 0.09171 − 0.04604 = 0.0457 eV for 2p₃/₂–2s.

The cause is tested by changing the orbitals. With 1s and v both taken from the local potential V_nuc + 2y⁰[cc], |ΔE| stays below 2 × 10⁻¹² eV, and adding the local exchange −(3n/π)^(1/3) of the core density n keeps it below 10⁻¹² eV; both are numerical zeros. With 1s from V_nuc + y⁰[cc] and v from V_nuc + 2y⁰[cc], everything is local but s = y⁰ρ, and ΔE is 0.181, 0.113 and 0.107 eV, again matching the formula. The 1s and 2s orbitals are then not orthogonal, which the derivation never required.

A scan over Z = 10, 20, 40, 70, with the same nuclear radius as a model, bears out the opening estimate. Z times ΔE divided by the Coulomb-gauge remainder is 0.210, 0.207, 0.215, 0.239 for 2s, runs from 0.361 to 0.249 for 2p₁/₂ and from 0.777 to 0.686 for 2p₃/₂. The leading-order coefficient is only a guide at Z = 70: 0.0049326 × 0.51081² × 27.211386 = 0.0350 eV, 24 % below the computed 0.0460 eV. The large-c values at Z = 50 and 100 lie below C, so the 1/Z correction is negative, consistent with ΔE/(αZ)² = 0.003554 hartree at Z = 10. The value 0.006484 hartree at Z = 70 lies above C, so the excess comes from finite c; how it divides between relativistic orbitals and retardation in g was not computed.

This calculation does not show which gauge, if either, gives the correct value with DF orbitals. Expanded about a common local potential, a DF orbital contains K already at first order, so the one-photon element built from it includes some diagrams with a second, Coulomb photon and omits others of the same order (αZ)² hartree. That the omitted two-photon terms cancel the residual is expected from gauge invariance of the expansion in a local potential, but it is supported here by the order of magnitude alone and has not been computed. If the cancellation holds, the residual measures only the gauge-dependent part of those missing terms and is not a bound on them. The numerical output of the program follows.

Computed values

```
alpha=0.007297353  hartree=27.211386 eV  r_rms=5.3 fm=1.0016e-04 bohr
H-like Z=10 1s^2 Breit/(alpha^2 Z^3/4) = 1.0016
same-orbital longitudinal angular factor, max = 1.9e-16
Yb67+ Z=70 alphaZ=0.51081  DF e(1s)=-2585.55145 hartree
2s: e=-639.23982 w=1946.31163 hartree, k=14.20292 1/bohr
  E_static=-53.35157  E_F-E_static=13.41860  E_C-E_static=13.46464 eV
  DF E_C-E_F: operators 0.046041 eV, source formula 0.046041 eV
  |s|/|w rho|=0.01314  continuity error=1.2e-07
  local: core-Hartree -9.2e-13 eV, +LDA exchange -1.8e-13 eV
  two local potentials: operators 0.181013 eV, formula 0.181013 eV
2p1/2: e=-632.66322 w=1952.88822 hartree, k=14.25091 1/bohr
  E_static=-31.78299  E_F-E_static=27.11340  E_C-E_static=27.21017 eV
  DF E_C-E_F: operators 0.096770 eV, source formula 0.096770 eV
  |s|/|w rho|=0.01475  continuity error=9.4e-08
  local: core-Hartree -1.6e-12 eV, +LDA exchange -3.6e-13 eV
  two local potentials: operators 0.113328 eV, formula 0.113328 eV
2p3/2: e=-589.12095 w=1996.43050 hartree, k=14.56866 1/bohr
  E_static=-28.76187  E_F-E_static=9.27009  E_C-E_static=9.36180 eV
  DF E_C-E_F: operators 0.091707 eV, source formula 0.091707 eV
  |s|/|w rho|=0.01411  continuity error=9.6e-08
  local: core-Hartree 1.9e-13 eV, +LDA exchange -1.2e-14 eV
  two local potentials: operators 0.106881 eV, formula 0.106881 eV
gauge ambiguity of 2p1/2-2s interval = 0.050729 eV
gauge ambiguity of 2p3/2-2s interval = 0.045667 eV
Z=10 dE/(alphaZ)^2 [hartree] 2s,2p1/2,2p3/2: 0.003554 0.010848 0.010840
Z=10 Z*dE/(E_C-E_static): 0.2095 0.3608 0.7766
Z=20 dE/(alphaZ)^2 [hartree] 2s,2p1/2,2p3/2: 0.004331 0.013518 0.013477
Z=20 Z*dE/(E_C-E_static): 0.2074 0.3356 0.7372
Z=40 dE/(alphaZ)^2 [hartree] 2s,2p1/2,2p3/2: 0.005079 0.014418 0.014234
Z=40 Z*dE/(E_C-E_static): 0.2148 0.3060 0.7137
Z=70 dE/(alphaZ)^2 [hartree] 2s,2p1/2,2p3/2: 0.006484 0.013629 0.012916
Z=70 Z*dE/(E_C-E_static): 0.2394 0.2489 0.6857
int int r12 rho s (Z=1) = -13214848/1004653125 = -0.0131536 a.u.
C = 1651856/334884375 = 0.0049326 hartree
c=40/alpha: C(50)=0.0046444 C(100)=0.0047893 extrapolated=0.0049342 hartree
leading-order 2s residual at Z=70: 0.035023 eV
```
